# Why the assumed silicon affinity shifts effective work functions but not thresholds

**Question.** Effective work functions of metal gates on high-k stacks are extracted from capacitance–voltage curves with an assumed electron affinity of silicon. If that affinity is changed by 0.10 eV, what happens to the extracted work functions, and what happens to the threshold voltages predicted from them?

**Answer.**

### What the capacitor can feel

The electron affinity $\chi$ is the energy from the conduction edge of silicon up to the vacuum level. The effective work function $\Phi$ is the energy from the gate Fermi level up to the same kind of vacuum level, with any fixed potential step inside the gate stack counted in. During a capacitance measurement no electron is taken out to vacuum. Charge responds to the position of the silicon band edges relative to the Fermi level, and to the voltage between gate and silicon. The vacuum level is an auxiliary reference, and a reference can be moved.

To make this precise, measure energies in eV from the silicon Fermi level and potentials in V, so that an energy and its potential have the same number. Let $U(x)$ be the local vacuum level, with $x$ pointing from the oxide into the silicon. The conduction edge is $U-\chi$ and the valence edge is $U-\chi-E_g$, where $E_g$ is the gap. With Boltzmann statistics,

$$n=N_c\,e^{-(U-\chi)/kT},\qquad p=N_v\,e^{(U-\chi-E_g)/kT}.$$

The electrostatic potential is $-U$ plus a constant, so the field along $x$ is $U'$. Gauss's law in p-type silicon with acceptor density $N_A$ reads

$$\varepsilon_s U''=q\,(p-n-N_A).$$

A gate voltage $V_G$ puts the gate Fermi level at $-V_G$, so the vacuum level at the gate is $\Phi-V_G$. The oxide has equivalent thickness $t$ and permittivity $\varepsilon_{ox}$, and a fixed charge $Q_f$ per area sits at the silicon surface. The jump in displacement there is

$$\varepsilon_s U'(0)-\frac{\varepsilon_{ox}}{t}\left[U(0)-\Phi+V_G\right]=Q_f .\tag{1}$$

Now add the same $\delta$ to $U$, $\Phi$ and $\chi$. Derivatives of $U$ do not change, the densities contain only $U-\chi$, and equation (1) contains only $U(0)-\Phi$. Every charge is therefore the same at every gate voltage, and so are the capacitance curve and the threshold. If $\Phi$ alone rises by $\delta$, equation (1) shows that the curve slides along the voltage axis by $\delta$. With gap, densities of states, doping, oxide thickness and fixed charge known (the charge is found below from several thicknesses), the curve thus fixes the difference

$$B=\Phi-\chi ,$$

but not $\Phi$ and $\chi$ separately. Physically, $B$ is how far the gate Fermi level would lie below the silicon conduction edge if the vacuum levels were aligned.

### Where the affinity enters the extraction

Deep in p-type silicon, with every acceptor taken as ionized, $p=N_A$. Setting $U=\phi_s$, the silicon work function, in the formula for $p$ and taking the logarithm gives

$$\phi_s=\chi+E_g-kT\ln\frac{N_v}{N_A}.\tag{2}$$

For n-type silicon with donor density $N_D$, the condition $n=N_D$ gives $\phi_s=\chi+kT\ln(N_c/N_D)$. In both cases $\phi_s$ is $\chi$ plus a part that does not contain $\chi$.

At flat band $U'(0)=0$ and $U(0)=\phi_s$. Equation (1) becomes $-(\varepsilon_{ox}/t)(\phi_s-\Phi+V_{FB})=Q_f$, hence

$$V_{FB}=\Phi-\phi_s-\frac{Q_f\,t}{\varepsilon_{ox}}.\tag{3}$$

The flat-band point must be found on the curve without using $\chi$. Let $\psi=\phi_s-U$ be the band bending and $v=kT/q$ the thermal voltage. For small $\psi$ the charge density is $qN_A(e^{-\psi/v}-1)\approx-qN_A\psi/v$. Since $\psi''=-\rho/\varepsilon_s$,

$$\psi''=\frac{\psi}{L_D^2},\qquad L_D=\sqrt{\frac{\varepsilon_s v}{qN_A}} .$$

The decaying solution $\psi=\psi_s e^{-x/L_D}$ has surface field $\psi_s/L_D$, so the silicon contributes a capacitance $\varepsilon_s/L_D$ in series with the oxide:

$$\frac1{C_{FB}}=\frac{t}{\varepsilon_{ox}}+\frac{L_D}{\varepsilon_s}.$$

An equilibrium (low-frequency) curve passes through this capacitance twice, once between accumulation and depletion and once on the way into inversion. The crossing next to accumulation lies at $V_{FB}$, and no affinity has been used.

Capacitors with several $t$ and the same $\Phi$ and $Q_f$ give a straight line by equation (3). Its slope is $-Q_f/\varepsilon_{ox}$ and its intercept is $V_0=\Phi-\phi_s$. The work function follows as

$$\Phi=V_0+\phi_s .\tag{4}$$

Here the assumed affinity enters, through $\phi_s$, with coefficient one. The shift is the same for every gate and for both doping types, so differences between gates do not depend on it.

### Where it leaves the prediction

Define threshold as the point where the surface electron density equals $N_A$. In the bulk $n=n_i^2/N_A$, with $n_i^2=N_cN_v e^{-E_g/kT}$, so the bending needed is

$$2\phi_F=kT\ln\frac{N_A^2}{n_i^2}=E_g+kT\ln\frac{N_A^2}{N_cN_v}.\tag{5}$$

The surface field comes from multiplying $\psi''=(q/\varepsilon_s)(N_A+n-p)$ by $\psi'$ and integrating from the bulk, where $\psi$ and $\psi'$ vanish, to the surface:

$$\frac{\psi_s'^2}{2}=\frac{q}{\varepsilon_s}\left[N_A\psi_s+\frac{n_i^2}{N_A}v\left(e^{\psi_s/v}-1\right)+N_Av\left(e^{-\psi_s/v}-1\right)\right].$$

At $\psi_s=2\phi_F$ we have $e^{\psi_s/v}=N_A^2/n_i^2$. The second term is then $N_Av(1-n_i^2/N_A^2)$ and the third is its negative, so they cancel. The silicon charge per area has magnitude

$$Q_s=\varepsilon_s|\psi_s'|=\sqrt{2\varepsilon_s qN_A\,2\phi_F}.$$

Insert $U(0)=\phi_s-2\phi_F$ and $\varepsilon_sU'(0)=Q_s$ in equation (1), with $C_{ox}=\varepsilon_{ox}/t$, and solve for the gate voltage:

$$V_T=\Phi-\phi_s-\frac{Q_f}{C_{ox}}+2\phi_F+\frac{Q_s}{C_{ox}}.\tag{6}$$

On an n-type body the bending and the field are reversed, so the last two terms change sign and $N_D$ replaces $N_A$.

The affinity appears in equation (6) only in $\Phi-\phi_s$. Using equation (2) for the transistor body,

$$\Phi-\phi_s=B-E_g+kT\ln\frac{N_v}{N_A}.$$

Extraction added $\chi$ to a measured quantity, and prediction subtracts it again. The transistor may have a different doping and oxide thickness from the capacitors, because those enter through terms without $\chi$.

### Numbers for three gates

Take a metal/HfO2/SiO2/silicon stack at 300 K with rough typical parameters: $E_g=1.12$ eV, $N_c=2.8\times10^{19}$ cm$^{-3}$ and $N_v=2.6\times10^{19}$ cm$^{-3}$. Gates A and B are measured on p-type capacitors and gate C on n-type ones, all doped to $10^{17}$ cm$^{-3}$, with equivalent thicknesses of 2, 4, 6 and 8 nm. The curves are numerical solutions of the equations above, made with an affinity of 4.10 eV. The analysis assumes first 4.05 and then 4.15 eV.

For gate A the flat-band voltages are $-0.7948$, $-0.8134$, $-0.8319$ and $-0.8505$ V. The line through them has intercept $-0.7762$ V, and its slope gives $Q_f/q=2.0\times10^{11}$ cm$^{-2}$. For this body $\phi_s-\chi=0.9762$ eV, so equation (4) gives

$$\Phi=-0.7762+0.9762+4.05=4.250\ \text{eV},$$

and $4.350$ eV with the other affinity. Either way $B=0.200$ eV.

The transistor has a doping of $5\times10^{17}$ cm$^{-3}$ and an equivalent thickness of 1.50 nm. The terms of equation (6), in order, are

$$V_T=-0.8179-0.0139+0.9138+0.1692=0.251\ \text{V}.$$

Raising both $\Phi$ and $\phi_s$ by 0.10 eV leaves the first term, and hence the sum, as it was. The three gates compare as follows.

| Gate, body | $\Phi$ (eV), $\chi=4.05$ | $\Phi$ (eV), $\chi=4.15$ | $V_T$ (V), either $\chi$ |
|---|---|---|---|
| A, p-type | 4.250 | 4.350 | 0.251 |
| B, p-type | 4.550 | 4.650 | 0.558 |
| C, n-type | 4.850 | 4.950 | −0.401 |

The thresholds also equal those computed directly for the original model devices, although neither assumed affinity was the one used to make the data. A wrong $\chi$ does no harm here because $B$ is right.

### When the cancellation fails

**Two affinities.** If $\Phi$ is extracted with $\chi_1$ and used with $\chi_2$, equation (6) contains $B+\chi_1-\chi_2$, and the threshold is wrong by $\chi_1-\chi_2$. Extracting with 4.05 eV and predicting with 4.15 eV lowers gate A from 0.251 to 0.151 V and gate C from $-0.401$ to $-0.501$ V. The same mismatch arises when a tabulated $\Phi$ is applied to another channel material whose affinity was not moved along with that of silicon. It also arises when $\Phi$ is compared with a work function measured in vacuum: the difference, if read as an interface dipole, changes by $\delta$.

**A changed gap.** The argument moved both band edges together. Suppose instead that $\chi$ rises by 0.10 eV while the valence edge stays fixed relative to vacuum, so that the gap shrinks to 1.02 eV. By equation (2), $\phi_s$ of p-type silicon does not change, and gate A keeps $\Phi=4.250$ eV. Gate C, measured on n-type silicon, moves to 4.950 eV. The shift is no longer equal. The thresholds change too, because equation (5) lowers $2\phi_F$ by 0.10 V and $Q_s$ falls with it: gate A goes to 0.142 V and gate C to $-0.291$ V.

**A different stack.** The prediction carries $\Phi$ and $Q_f$ from capacitor to transistor. If processing changes the charges or dipoles, or if they vary with oxide thickness so that the flat-band line bends, the prediction fails for reasons unrelated to $\chi$.

### How the model compares with real transistors

The model describes a planar transistor with a long channel. Its depletion layer at threshold, of depth $Q_s/(qN_A)$, is about 49 nm deep, so a gate of similar length would need heavier doping. An equivalent thickness of 1.50 nm is also thick for a strongly scaled logic device. Thin fully depleted channels need a different formula for $Q_s$, and short channels shift the threshold by an amount not estimated here.

For gate A, the largest correction sized is quantum confinement of the surface electrons, which raises $V_T$ by about 66 mV, a quarter of the value found, for a (100) surface treated as a hard wall. Penetration of the wave function into the SiO2 lowers this to about 59 mV, and a (110) surface with a hard wall gives about 80 mV. Gap narrowing by doping is about 30 meV in the Slotboom–de Graaff fit, while other empirical fits give from about 26 meV down to none at this doping; a 30 meV narrowing lowers $V_T$ by about 33 mV if the conduction edge moves and by about 3 mV if the valence edge moves. Interface traps at $10^{11}$ cm$^{-2}$ eV$^{-1}$ could shift $V_T$ by some 6 mV, and degeneracy moves the bulk Fermi level by about 0.2 meV. Incomplete ionization of the acceptors, left out of the model, can move that level by several meV. Operation at 375 K, with $\Phi$ and $\chi$ held fixed, lowers $V_T$ by about 46 mV. The SiO2 field at threshold is near 1 MV/cm, well below a breakdown field of roughly 10 MV/cm, and the estimated tunnel current is of order $10^{-7}$ A/cm$^2$ for an HfO2 tunnelling mass of 0.2 and a conduction-band offset of 1.5 eV; masses of 0.11 or 0.3 move it up or down by one to two orders of magnitude.

The millivolt digits above therefore serve to compare calculations within the model, not to forecast a device. These corrections limit the accuracy of $V_T$ but do not bring the assumed affinity back, provided that the band offsets to the oxide are kept at their measured values: the electrons still respond to the band edges $U-\chi$ and $U-\chi-E_g$, which the common shift leaves in place. The numerical output below lists the full set of values.

## Numbers as computed

```
Temperature 300 K, kT = 25.85 meV, gap = 1.12 eV
Nc = 2.80e+19 cm^-3, Nv = 2.60e+19 cm^-3
Relative permittivity: silicon 11.7, SiO2 3.9, HfO2 19.5
Doping: capacitors 1.0e+17, transistors 5.0e+17 cm^-3
Capacitor EOTs (nm): [2. 4. 6. 8.]
Transistor: 0.9 nm SiO2 + 3.0 nm HfO2, EOT = 1.50 nm
Assumed affinities: 4.05 and 4.15 eV; hidden affinity of virtual wafers 4.10 eV
p-type capacitor body: phi_s - chi = 0.9762 eV
n-type capacitor body: phi_s - chi = 0.1457 eV
Flat-band capacitance at EOT 2 nm = 0.547 uF/cm^2
Largest C change, phi and chi both +0.10 eV: below 1e-6 (True); phi alone +0.10 eV: 35 %
Gate A (p-type body): V_FB (V) = [-0.7948 -0.8134 -0.8319 -0.8505]
  intercept = -0.7762 V, Q_f/q = 2.00e+11 cm^-2, phi - chi = 0.200 eV
  phi = 4.250 eV (chi 4.05), 4.350 eV (chi 4.15)
  V_T = 0.251 V (chi 4.05), 0.251 V (chi 4.15), virtual device 0.251 V
  mixed: phi from 4.05, V_T with 4.15: 0.151 V
  fixed valence edge, gap 1.02 eV: phi = 4.250 eV, V_T = 0.142 V
  V_T terms: phi - phi_s = -0.8179 V, -Q_f/C_ox = -0.0139 V
  2 phi_F = 0.9138 V, depletion drop = 0.1692 V
Gate B (p-type body): V_FB (V) = [-0.4855 -0.4948 -0.5041 -0.5134]
  intercept = -0.4762 V, Q_f/q = 1.00e+11 cm^-2, phi - chi = 0.500 eV
  phi = 4.550 eV (chi 4.05), 4.650 eV (chi 4.15)
  V_T = 0.558 V (chi 4.05), 0.558 V (chi 4.15), virtual device 0.558 V
  mixed: phi from 4.05, V_T with 4.15: 0.458 V
  fixed valence edge, gap 1.02 eV: phi = 4.550 eV, V_T = 0.449 V
Gate C (n-type body): V_FB (V) = [0.6358 0.6172 0.5986 0.5801]
  intercept = 0.6543 V, Q_f/q = 2.00e+11 cm^-2, phi - chi = 0.800 eV
  phi = 4.850 eV (chi 4.05), 4.950 eV (chi 4.15)
  V_T = -0.401 V (chi 4.05), -0.401 V (chi 4.15), virtual device -0.401 V
  mixed: phi from 4.05, V_T with 4.15: -0.501 V
  fixed valence edge, gap 1.02 eV: phi = 4.950 eV, V_T = -0.291 V
Neglected effects, gate A transistor (rough):
  surface field 0.38 MV/cm, lowest level 91 meV, quantum shift of V_T 66 mV
  degeneracy shift of bulk Fermi level 0.18 meV
  gap narrowing by doping 30 meV
  traps of 1e+11 cm^-2 eV^-1: V_T shift up to 6 mV
  SiO2 field at threshold 1.04 MV/cm
  barriers 3.1, 1.5 eV; masses 0.5, 0.2: tunnel current at threshold 6e-08 A/cm^2
  use at 375 K (gap 1.100 eV, phi and chi fixed): V_T change -46 mV
```
